# Stoney's relation for the curvature of an implanted wafer

A wafer that has been implanted on one face can bow by a few micrometres, and the bow carries information about the stress in the damaged layer. Without a relation between the two, the reading cannot be used. Force balance alone says that a layer under compression stretches the wafer slightly, and leaves the bow undetermined. The bow comes from the layer's position: it pushes at one face, not at the middle, and so exerts a bending moment. Force and moment balance together fix the curvature and show which property of the layer a curvature measurement determines.

Let the wafer have thickness $H$ and let the layer on its top face have thickness $h\ll H$. The coordinate $z$ is measured from the wafer's midplane towards the layer, so the wafer occupies $-H/2<z<H/2$. The layer carries the same normal stress in every in-plane direction. Its mean over the layer thickness is $s$, positive in tension. This is the stress present after the wafer has bent, whatever produced it: swelling by damage, densification, or flow under the beam. The materials are linearly elastic, the layer is laterally uniform, and the wafer is free of external forces. The wafer is much wider than it is thick, and we look at points away from its rim.

Nothing in this arrangement prefers an in-plane direction, provided that the wafer's response to equal in-plane strains is also equal in all directions. The midplane then bends into a shallow spherical cap of height

$$w(r)=\tfrac12Kr^2 .$$

Here $r$ is the distance from the centre and $w$ is counted towards the layer. A positive curvature $K$ raises the edge above the centre and makes the implanted face concave. Lines normal to the midplane are taken to remain straight and normal to it. Such a line tilts by the slope $w'=Kr$, which moves a point at height $z$ inwards by $zKr$. If the midplane also stretches by a uniform strain $e_0$, the radial displacement is

$$u(r,z)=e_0r-Kzr .$$

The radial strain is $\partial u/\partial r$ and the circumferential strain is $u/r$. Both equal

$$e(z)=e_0-Kz .$$

For $K>0$ the top of the wafer is shortened relative to its midplane, as a concave top face requires. The term $w'^2/2$ in the radial strain has been dropped because the deflection is small; its effect is worked out below.

To turn strain into stress we use the free faces. No force acts on them, so the normal stress $\sigma_{zz}$ vanishes there, and in a thin plate it is zero throughout to the accuracy needed. For an isotropic material with Young modulus $E$ and Poisson ratio $\nu$, equal in-plane stresses $\sigma$ give the strain $e=(\sigma-\nu\sigma)/E$. Hence $\sigma=Me$ with the biaxial modulus $M=E/(1-\nu)$. For a cubic crystal whose face is a (001) plane, let $e_z$ be the normal strain. Then

$$\sigma_{zz}=2C_{12}e+C_{11}e_z=0
\quad\Rightarrow\quad e_z=-\frac{2C_{12}}{C_{11}}e .$$

Inserting this in $\sigma=(C_{11}+C_{12})e+C_{12}e_z$ gives

$$M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .$$

The shear constant $C_{44}$ is absent, because equal strains in this plane produce no shear along the cube axes. In both cases the wafer stress is $M(e_0-Kz)$.

Now cut the wafer along a plane normal to its faces. No external force acts on the part to one side, so the stresses on the cut must have zero resultant force and zero resultant moment. Per unit length of cut, the force condition is

$$\int_{-H/2}^{H/2}M(e_0-Kz)\,dz+sh=MHe_0+sh=0 .$$

The term in $K$ vanishes because $z$ is odd about the midplane. Taking moments about the midplane, we place the thin layer's force at $z=H/2$:

$$\int_{-H/2}^{H/2}M(e_0-Kz)z\,dz+sh\frac H2
=-\frac{MKH^3}{12}+\frac{shH}{2}=0 .$$

This time the term in $e_0$ is odd and vanishes, and $\int z^2dz=H^3/12$. Solving for $K$ gives the Stoney relation,

$$\boxed{K=\frac{6sh}{MH^2}},\qquad s=\frac{MH^2K}{6h}.$$

Tension makes the implanted face concave and compression makes it convex. The lever arm of the layer's force grows as $H$ and the bending stiffness as $H^3$, which leaves the factor $1/H^2$. At fixed measured curvature, a 1% error in $H$ therefore becomes a 2% error in $sh$. The layer's elastic modulus does not appear, because $s$ is the actual stress. Curvature alone determines the product $sh$, the layer's force per unit width; a stress requires a separate measurement of $h$.

The force condition supplies the rest of the elastic state. It gives $e_0=-sh/(MH)$, so the strain vanishes at

$$z_0=\frac{e_0}{K}=-\frac H6 .$$

This plane lies $H/2+H/6=2H/3$ below the layer, not at the midplane. Directly under the layer and at the back face the wafer stresses are

$$M\left(e_0-\frac{KH}{2}\right)=-\frac{4sh}{H},\qquad
M\left(e_0+\frac{KH}{2}\right)=+\frac{2sh}{H}.$$

The wafer stress is thus smaller than the layer stress by a factor of order $h/H$.

The thin-layer step can be examined by keeping the layer's thickness and stiffness. Let $H_s$ be the thickness of material below the layer, with $z$ now measured from the middle of that material. Let the layer's biaxial modulus be $mM$, and define $a=h/H_s$. The layer's centre is at $z_c=(H_s+h)/2$. Bending makes its stress vary as $s-mMK(z-z_c)$, so its moment is $shz_c-mMKh^3/12$. Moment balance becomes

$$-\frac{MKH_s^3}{12}+\frac{sh(H_s+h)}2-\frac{mMKh^3}{12}=0,$$

and therefore

$$K=\frac{6sh}{MH_s^2}\,\frac{1+a}{1+ma^3}.$$

A different stress is needed if one starts from the damage and not from the finished wafer. Suppose the layer, if detached, would expand by an in-plane strain $e_*$. Held at its original size by a rigid wafer it would carry the mismatch stress $s_0=-mMe_*$. On a real wafer, part of this stress is released as the wafer stretches and bends. The actual mean stress is

$$s=s_0+mM(e_0-Kz_c).$$

Force balance gives $Me_0=-sa$. From the result for $K$,

$$MKz_c=\frac{MKH_s(1+a)}2=\frac{3sa(1+a)^2}{1+ma^3}.$$

Substitution yields

$$s_0=s\left[1+ma+\frac{3ma(1+a)^2}{1+ma^3}\right]
=s\,\frac{1+4ma+6ma^2+4ma^3+m^2a^4}{1+ma^3}.$$

The last numerator is $(1+ma)(1+ma^3)+3ma(1+a)^2$ multiplied out. Eliminating $s$ from the curvature,

$$K=\frac{6s_0h}{MH_s^2}\,
\frac{1+a}{1+4ma+6ma^2+4ma^3+m^2a^4}.$$

To first order in $a$ the last fraction is $1+(1-4m)a$. The $+a$ is the longer lever arm. The $-4ma$ is the stress released by the wafer strain at the interface, $-4sa/M$, acting through the layer modulus $mM$. For actual stress the first-order correction is $+a$ alone. The two definitions of stress agree in the thin limit, but their corrections differ and for $m>1/4$ have opposite signs.

The straight-normal assumption can be examined in a case where the layer is not very thin. Take $a=0.05$ and $m=0.7$, for which the last fraction is 0.9124. An axisymmetric finite-element calculation makes no assumption about normals or about $\sigma_{zz}$ inside the plate. It was done for an isotropic disc of radius $25H_s$ with a free rim, Poisson ratios 0.3 in the wafer and 0.2 in the layer, and a layer that swells equally in all three directions. The curvature, taken from the height difference between the centre and a point near half the radius, is 0.9128 times $6s_0h/(MH_s^2)$. The plate result is thus reproduced to about 0.05% of its value in this case. Swelling normal to the face did not spoil the agreement: that face is free to move, so such swelling creates no in-plane force in the plate model.

Implantation damage has no sharp lower boundary, so a graded layer is a useful second case. Let the modulus be uniform through the total thickness $H$, return $z$ to the midplane of that thickness, and let the mismatch stress be $s_0(z)$. The total stress is $M(e_0-Kz)+s_0(z)$. The moment condition reads

$$-\frac{MKH^3}{12}+\int_{-H/2}^{H/2}s_0(z)z\,dz=0 .$$

Define the integrated mismatch stress $F=\int s_0\,dz$, assumed nonzero, and let $d$ be the depth of its centroid below the implanted face. The integral is then $F(H/2-d)$, and

$$K=\frac{6F}{MH^2}\left(1-\frac{2d}{H}\right).$$

Within this model the detailed shape of the profile is invisible to curvature. A profile centred at $d=0.08H$ bends the wafer 0.84 times as much as the same $F$ at the surface, and one centred on the midplane does not bend it. For shallow implants, $d\ll H$, curvature measures the integrated force. A narrow, highly stressed region and a broad, weakly stressed one with equal $F$ then give nearly equal curvatures.

As an example, consider a GaAs (001) wafer. For its elastic constants we adopt the input values $C_{11}=119$, $C_{12}=54$ and $C_{44}=60$ GPa, which are rough and not reference data. The wafer is 625 µm thick and has radius $R=50$ mm. The implanted layer is given a thickness of 100 nm and a compressive mean stress of $-200$ MPa. The modulus is

$$M=119+54-\frac{2(54)^2}{119}=124.0\ \text{GPa},$$

and the force per unit width is $sh=(-200\times10^6)(100\times10^{-9})=-20$ N/m. The curvature follows:

$$K=\frac{6(-20)}{(124.0\times10^9)(625\times10^{-6})^2}
=-2.48\times10^{-3}\ \text{m}^{-1}.$$

The radius of curvature is about 404 m. The edge stands at $KR^2/2=-3.10$ µm relative to the centre, so the implanted face is convex. The wafer stress is $+128$ kPa under the layer and $-64$ kPa at the back, against 200 MPa in the layer.

The crystal face matters. For a (111) face with unit normal $\mathbf n$, let the in-plane strain be $e$ and the normal strain $g$. In the cube axes the diagonal strains are all $(2e+g)/3$ and the off-diagonal ones all $(g-e)/3$. With $B=C_{11}+2C_{12}$, the diagonal stresses are $p=B(2e+g)/3$ and the off-diagonal ones $q=2C_{44}(g-e)/3$. The stress along $\mathbf n$ is $p+2q$ and the in-plane stress is $p-q$. Setting $p+2q=0$ gives $e-g=3Be/(B+4C_{44})$, and the in-plane stress $-3q=2C_{44}(e-g)$ gives

$$M_{111}=\frac{6C_{44}B}{B+4C_{44}}=175.0\ \text{GPa}.$$

At the same layer stress and thicknesses the curvature would be $-1.76\times10^{-3}$ m$^{-1}$. Using the modulus of the wrong face would therefore misjudge the stress by tens of per cent.

In a measurement, the assumption that no external force acts can fail. A horizontal wafer supported at its rim sags under its weight per area $Q=\rho gH$, where $g$ is now the acceleration of gravity and $\rho=5.3$ g/cm³ is a rough density. For an estimate, treat the plate as isotropic with bending rigidity $D=MH^3/[12(1+\nu)]$. The downward deflection $y$ obeys $D\nabla^4y=Q$, whose solution regular at the centre is

$$y=\frac{Qr^4}{64D}+cr^2+\text{constant}.$$

A simple support exerts no radial bending moment, so $y''+\nu y'/r=0$ at $r=R$. This gives $c=-(3+\nu)QR^2/[32D(1+\nu)]$, and the centre lies below the rim by

$$y(0)-y(R)=\frac{QR^4}{64D}\,\frac{5+\nu}{1+\nu}
=\frac{3QR^4(5+\nu)}{16MH^3}.$$

With $\nu=C_{12}/(C_{11}+C_{12})=0.312$, the value along a cube axis, the sag is 6.7 µm, or 2.2 times the stress bow. The isotropic treatment leaves out $C_{44}$, which stiffens a GaAs (001) plate in twisting, so these figures are a few per cent high. If the implanted face is up, the sag makes it concave while the compressive layer makes it convex. The sum puts the edge about 3.6 µm above the centre, and a single scan of an initially flat wafer would suggest tension. In linear elasticity the two deflections add, so subtracting a scan taken before implantation removes the sag, provided that support, orientation and wafer stiffness are unchanged. The same subtraction removes a small initial bow.

Heat matters if the curvature is read with the beam on. Singly charged 100 keV ions at 1 µA/cm² deliver 0.10 W/cm². If all this heat leaves through the back and the thermal conductivity is roughly 50 W/(m K), the temperature difference across the wafer is

$$\Delta T=\frac{(1000\ \text{W/m}^2)(625\times10^{-6}\ \text{m})}{50\ \text{W/(m K)}}=12.5\ \text{mK}.$$

With expansion coefficient $\alpha$, the thermal strain varies as $\alpha\Delta T\,z/H$ about its mean. The strain $e_0-Kz$ can follow it without stress, so $K_T=-\alpha\Delta T/H$. For $\alpha=6\times10^{-6}$ K$^{-1}$ this is $-0.12\times10^{-3}$ m$^{-1}$, or 4.8% of the stress curvature and of the same sign. It is proportional to the beam power and disappears once the wafer is uniform in temperature. Loss through the back alone implies a cooled holder, whose contact may itself load the wafer; a free wafer that radiates equally from both faces conducts only half the heat across its thickness and has half this curvature.

Uniform warming acts through the layer stress itself. Suppose the layer's modulus is $0.8M$, its expansion coefficient exceeds the wafer's by $10^{-6}$ K$^{-1}$, and the wafer is 50 K warmer than at the temperature of interest. This rise is a chosen value: a free wafer in vacuum, cooled only by radiation to room-temperature walls, would settle higher at 0.10 W/cm², about 60 K even if both faces were black and more at lower emissivity, and the stress below scales with the rise. The added stress is $-0.8M(10^{-6})(50)=-5.0$ MPa, or 2.5% of the layer stress. The Stoney relation reports this stress correctly; the error would lie in attributing it to damage.

Large deflection is a limit of a different kind, since a flat disc cannot become spherical without in-plane stretching. For an isotropic disc held to the trial shape $w=Kr^2/2$, in-plane equilibrium and the strain term $w'^2/2$ give

$$\sigma_r=\frac{EK^2}{16}(R^2-r^2),\qquad
\sigma_\theta=\frac{EK^2}{16}(R^2-3r^2).$$

These satisfy $(r\sigma_r)'=\sigma_\theta$ and leave the rim free. Integrating $(\sigma_r^2+\sigma_\theta^2-2\nu\sigma_r\sigma_\theta)/(2E)$ over the disc gives the stretching energy $\pi EHK^4R^6/384$. The bending energy is $\pi R^2MH^3K^2/12$, and the layer contributes $-\pi R^2shHK$, because bending strains it by $-KH/2$ in two directions. Setting the derivative of the sum with respect to $K$ to zero, and using $E/M=1-\nu$, we find

$$K\left[1+(1-\nu)\left(\frac{KR^2}{4H}\right)^2\right]=\frac{6sh}{MH^2}.$$

The correction in the bracket is about $4\times10^{-6}$ here. For this trial shape it would reach $(1-\nu)/4$ if the bow $KR^2/2$ equalled the wafer thickness, and the Stoney relation would then need replacement. The trial shape gives only the size of the effect: a free disc does not stay exactly spherical, and the correction to its centre-to-edge bow is about one and a half times as large for the Poisson ratio used here. The finite layer thickness is also harmless in this example: if $H$ denotes the total thickness and $s$ the actual stress, the relative correction is $3h/H$ to first order, or 0.05%.

The wafer dimensions, layer thickness, layer stress and beam current are chosen values, and a real implant needs its own. A stronger beam would enlarge the thermal term in proportion. For a wafer of another material the same relation holds with that material's biaxial modulus, provided that its response to equal in-plane strains is equal in all directions. A (110) face of an elastically anisotropic cubic crystal does not meet this condition. If the layer flows or anneals between implantation and measurement, the curvature gives the stress that remains, not the stress the damage first produced. A dose that varies across the wafer, or a reading taken within a few thicknesses of the rim, lies outside the derivation, and no correction for either is included in the numbers above.
